# The highest-weight coupled state from J+ψ = 0, with norm and phase: a numerical check

```python
"""Highest-weight state |J J> of two coupled angular momenta j1, j2 (hbar = 1).

Result under test: with n = j1+j2-J, a = J+j1-j2, b = J+j2-j1,
  |J J> = sum_{k=0..n} c_k |j1, j1-k; j2, J-j1+k>,
  c_k = (-1)^k sqrt( (2J+1)! n! / ((j1+j2+J+1)! a! b!) )
               * sqrt( (a+n-k)! (b+k)! / (k! (n-k)!) ),
where c_0 > 0 is the Condon-Shortley phase.
Arguments d1, d2, dJ, dM are the doubled quantum numbers 2*j1, 2*j2, 2*J, 2*M.
The reference states are null vectors of explicit J+ matrices.
"""
from fractions import Fraction
from math import comb, factorial as f, sqrt
import numpy as np
from scipy.linalg import null_space
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan


def spin(d):
    """Jz and J+ for j = d/2, basis ordered from m = j down to m = -j."""
    j = d / 2
    m = j - np.arange(d + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


def operators(d1, d2):
    """J1z, J2z, J1+, J2+ on the product space."""
    z1, p1 = spin(d1)
    z2, p2 = spin(d2)
    e1, e2 = np.eye(d1 + 1), np.eye(d2 + 1)
    return np.kron(z1, e2), np.kron(e1, z2), np.kron(p1, e2), np.kron(e1, p2)


def kernel(d1, d2, dM):
    """Product-state indices with m1+m2 = M and the null space of J+ there."""
    _, _, p1, p2 = operators(d1, d2)
    doubled_m = np.add.outer(d1 - 2 * np.arange(d1 + 1),
                             d2 - 2 * np.arange(d2 + 1)).ravel()
    index = np.flatnonzero(doubled_m == dM)
    return index, null_space((p1 + p2)[:, index], rcond=1e-10)


def numerical_state(d1, d2, dJ):
    """Null vector of J+ with a positive coefficient at m1 = j1."""
    index, null = kernel(d1, d2, dJ)
    assert null.shape[1] == 1
    c = null[:, 0] * np.sign(null[0, 0])
    full = np.zeros((d1 + 1) * (d2 + 1))
    full[index] = c
    return c, full


def integers(d1, d2, dJ):
    return (d1 + d2 - dJ) // 2, (dJ + d1 - d2) // 2, (dJ + d2 - d1) // 2


def raw_weights(d1, d2, dJ):
    n, a, b = integers(d1, d2, dJ)
    return [Fraction(f(a + n - k) * f(b + k), f(k) * f(n - k))
            for k in range(n + 1)]


def norm_squared(d1, d2, dJ):
    n, a, b = integers(d1, d2, dJ)
    return Fraction(f(dJ + 1) * f(n), f((d1 + d2 + dJ) // 2 + 1) * f(a) * f(b))


def closed_form(d1, d2, dJ):
    n2 = norm_squared(d1, d2, dJ)
    return np.array([(-1) ** k * sqrt(n2 * w)
                     for k, w in enumerate(raw_weights(d1, d2, dJ))])


# Binomial identity in exact integers
for a in range(9):
    for b in range(9):
        for n in range(9):
            total = sum(comb(a + n - k, a) * comb(b + k, b)
                        for k in range(n + 1))
            assert total == comb(a + b + n + 1, n)

cases = empty_cases = 0
largest_error = 0.0
for d1 in range(7):
    for d2 in range(7):
        z1, z2, p1, p2 = operators(d1, d2)
        jz, jp = z1 + z2, p1 + p2
        jm = jp.T
        assert np.allclose(jp @ jm - jm @ jp, 2 * jz, atol=1e-11)
        j_squared = jz @ jz + (jp @ jm + jm @ jp) / 2
        lowest = abs(d1 - d2)
        previous = None
        for dJ in range(lowest, d1 + d2 + 1, 2):
            J, j1, j2 = dJ / 2, d1 / 2, d2 / 2
            n, a, b = integers(d1, d2, dJ)
            c, state = numerical_state(d1, d2, dJ)
            assert len(c) == n + 1
            formula = closed_form(d1, d2, dJ)
            largest_error = max(largest_error, np.max(np.abs(c - formula)))
            # exact normalisation of the closed form
            assert norm_squared(d1, d2, dJ) * sum(raw_weights(d1, d2, dJ)) == 1
            # total angular momentum of the null vector
            assert np.allclose(j_squared @ state, J * (J + 1) * state,
                               atol=1e-10)
            # ratio of neighbouring coefficients
            for k in range(n):
                ratio = -sqrt((n - k) * (b + k + 1) / ((k + 1) * (a + n - k)))
                assert abs(c[k + 1] / c[k] - ratio) < 1e-9
            # exchange of the two multiplets
            swapped, _ = numerical_state(d2, d1, dJ)
            assert np.allclose(swapped[::-1], (-1) ** n * c, atol=1e-10)
            # projection of J1 on J
            mean = state @ z1 @ state
            expected = (J * (J + 1) + j1 * (j1 + 1) - j2 * (j2 + 1)) / (2 * (J + 1))
            assert abs(mean - expected) < 1e-10
            # sign of the J1z element between neighbouring J
            if previous is not None:
                lowered = jm @ state / sqrt(2 * J)
                element = lowered @ z1 @ previous
                raised = state @ p1 @ previous
                assert element > 1e-6 and raised < -1e-6
                assert abs(raised + sqrt(2 * J) * element) < 1e-10
            previous = state
            cases += 1
        # no highest-weight state below |j1-j2|
        for dM in range(lowest - 2, -1, -2):
            assert kernel(d1, d2, dM)[1].shape[1] == 0
            empty_cases += 1
assert largest_error < 1e-10

# Independent Clebsch-Gordan routine, including the phase
library_count = 0
for d1 in range(5):
    for d2 in range(5):
        for dJ in range(abs(d1 - d2), d1 + d2 + 1, 2):
            for k, value in enumerate(closed_form(d1, d2, dJ)):
                dm1 = d1 - 2 * k
                args = [Rational(x, 2) for x in (d1, d2, dJ, dm1, dJ - dm1, dJ)]
                assert abs(float(clebsch_gordan(*args)) - value) < 1e-12
                library_count += 1

# Worked example: j1 = 2, j2 = 3/2, J = 3/2
d1, d2, dJ = 4, 3, 3
n, a, b = integers(d1, d2, dJ)
z1, z2, p1, p2 = operators(d1, d2)
weights = raw_weights(d1, d2, dJ)
n2 = norm_squared(d1, d2, dJ)
amplitudes = closed_form(d1, d2, dJ)
null_vector, state = numerical_state(d1, d2, dJ)
index, _ = kernel(d1, d2, dJ)
target, _ = kernel(d1, d2, dJ + 2)

print("Angular momenta in units of hbar; other numbers dimensionless")
print("j1, j2, J =", Fraction(d1, 2), Fraction(d2, 2), Fraction(dJ, 2))
print("n, a, b =", n, a, b)
for k in range(n):
    e1 = p1[target[k], index[k + 1]] ** 2
    e2 = p2[target[k], index[k]] ** 2
    print(f"k={k}: squared J1+ element on c_(k+1) = {e1:.4f}, "
          f"squared J2+ element on c_k = {e2:.4f}, "
          f"c_(k+1)/c_k = {null_vector[k + 1] / null_vector[k]:.6f}")
print("sum of unnormalised weights =", sum(weights))
print("a! b! C(a+b+n+1,n) =", f(a) * f(b) * comb(a + b + n + 1, n))
print("N^2 =", n2)
for k in range(n + 1):
    print(f"k={k}: m1 = {Fraction(d1 - 2 * k, 2)}, "
          f"m2 = {Fraction(dJ - d1 + 2 * k, 2)}, weight = {weights[k]}, "
          f"probability = {n2 * weights[k]}, c_k = {amplitudes[k]:+.6f}, "
          f"null vector = {null_vector[k]:+.6f}")
print(f"<J1z> in |J J> = {state @ z1 @ state:.6f} hbar")
print(f"<J2z> in |J J> = {state @ z2 @ state:.6f} hbar")
_, upper = numerical_state(d1, d2, dJ + 2)
lowered = (p1 + p2).T @ upper / sqrt(dJ + 2)
print(f"<5/2 3/2|J1z|3/2 3/2> = {lowered @ z1 @ state:.6f} hbar")
print(f"<5/2 5/2|J1+|3/2 3/2> = {upper @ p1 @ state:.6f} hbar")
print("exchange sign (-1)^n =", (-1) ** n)
swapped, _ = numerical_state(d2, d1, dJ)
print("amplitudes after exchange, from m(3/2) = 3/2 down:",
      " ".join(f"{x:+.6f}" for x in swapped))
print("kernel dimension for j1=2, j2=1/2, M=1/2:", kernel(4, 1, 1)[1].shape[1])
print("(j1,j2,J) cases compared with null vectors:", cases)
print("cases below |j1-j2| with empty kernel:", empty_cases)
print("coefficients compared with library routine:", library_count)
print("largest |formula - null vector| below 1e-10:", bool(largest_error < 1e-10))
print("verified")
```

Output:

```
Angular momenta in units of hbar; other numbers dimensionless
j1, j2, J = 2 3/2 3/2
n, a, b = 2 2 1
k=0: squared J1+ element on c_(k+1) = 4.0000, squared J2+ element on c_k = 4.0000, c_(k+1)/c_k = -1.000000
k=1: squared J1+ element on c_(k+1) = 6.0000, squared J2+ element on c_k = 3.0000, c_(k+1)/c_k = -0.707107
sum of unnormalised weights = 30
a! b! C(a+b+n+1,n) = 30
N^2 = 1/30
k=0: m1 = 2, m2 = -1/2, weight = 12, probability = 2/5, c_k = +0.632456, null vector = +0.632456
k=1: m1 = 1, m2 = 1/2, weight = 12, probability = 2/5, c_k = -0.632456, null vector = -0.632456
k=2: m1 = 0, m2 = 3/2, weight = 6, probability = 1/5, c_k = +0.447214, null vector = +0.447214
<J1z> in |J J> = 1.200000 hbar
<J2z> in |J J> = 0.300000 hbar
<5/2 3/2|J1z|3/2 3/2> = 0.748331 hbar
<5/2 5/2|J1+|3/2 3/2> = -1.673320 hbar
exchange sign (-1)^n = 1
amplitudes after exchange, from m(3/2) = 3/2 down: +0.447214 -0.632456 +0.632456
kernel dimension for j1=2, j2=1/2, M=1/2: 0
(j1,j2,J) cases compared with null vectors: 140
cases below |j1-j2| with empty kernel: 44
coefficients compared with library routine: 105
largest |formula - null vector| below 1e-10: True
verified
```
